# Silicon Emission and Volume Accommodation during Buried Oxide Growth: test program

```python
"""Silicon emission during growth of buried SiO2.

Result under test: an oxide precipitate enclosed by silicon, accommodated
without stress by emission alone, emits per precipitated oxygen atom
    beta0 = (v_ox / v_si - 1) / 2, about 0.63
v_si : volume per silicon lattice site (nm^3)
v_ox : volume per SiO2 unit in amorphous silica (nm^3)
Also tested: misfit pressure and energy of a sphere, the emission at which
elastic relief balances interstitial supersaturation S, steady diffusion to
a sink, and stress relaxation of a continuous layer under a free surface.
Material inputs other than the silicon lattice parameter and molar masses
are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

# Constants and inputs
k_ev = const.k / const.e                       # eV/K
gpa = const.e * 1e27 / 1e9                     # GPa in one eV/nm^3
a_si = const.value("lattice parameter of silicon") * 1e9
molar_mass = 28.085 + 2 * 15.999               # g/mol
density = 2.20                                 # g/cm^3
young_ox, poisson_ox = 72.0, 0.17              # GPa, none
bulk_si, shear_si = 98.0, 66.0                 # GPa
shear_low, shear_high = 51.0, 80.0             # GPa, cubic shear constants
dose = 4e17                                    # O/cm^2
depth = 400.0                                  # nm
t_anneal, t_implant = 1593.0, 873.0            # K
emission_time = 3600.0                         # s
self_prefactor, self_energy = 500.0, 4.75      # cm^2/s, eV
diff_interstitial = 1e-6                       # cm^2/s at anneal
viscosity = 1e11                               # Pa s at anneal
interface_energy, radius = 0.3, 10.0           # J/m^2, nm
alpha_si, alpha_ox = 4e-6, 0.5e-6              # 1/K, mean linear values

v_si = a_si**3 / 8
v_ox = molar_mass / (density * const.N_A) * 1e21
beta0 = (v_ox / v_si - 1) / 2
bulk_ox = young_ox / (3 * (1 - 2 * poisson_ox))
shear_ox = young_ox / (2 * (1 + poisson_ox))


def stiffness(shear_matrix):
    """Pressure per relative misfit volume of an enclosed sphere, GPa."""
    return 1 / (1 / bulk_ox + 3 / (4 * shear_matrix))


def emission_loss(pressure, shear_matrix=shear_si):
    """First-order reduction of emitted Si per O at a residual pressure."""
    return v_ox / (2 * v_si) * pressure / stiffness(shear_matrix)


# Test: count actual lattice sites in spheres filled with silica
basis = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0],
                  [1, 1, 1], [1, 3, 3], [3, 1, 3], [3, 3, 1]]) / 4
cells = np.array(np.meshgrid(*[np.arange(-13, 14)] * 3)).reshape(3, -1).T
sites = a_si * (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
rng = np.random.default_rng(4)
sphere_radius = 6.0
oxide_grams = density * 1e-21 * 4 * np.pi * sphere_radius**3 / 3
oxide_units = oxide_grams / molar_mass * const.N_A
counts = []
for centre in rng.random((20, 3)) * a_si:
    distance2 = np.sum((sites - centre)**2, axis=1)
    counts.append(np.count_nonzero(distance2 < sphere_radius**2))
mean_sites = np.mean(counts)
beta_count = (mean_sites - oxide_units) / (2 * oxide_units)
assert abs(beta_count - beta0) < 0.002         # discrete sphere boundary
assert abs(beta0 - 0.63) < 0.005


def sphere_elements(dilation, bulk_matrix):
    """Pressure and energy per inclusion volume by radial finite elements."""
    r = np.concatenate([np.linspace(0, 1, 21),
                        np.geomspace(1, 30, 501)[1:]])
    matrix = np.zeros((len(r), len(r)))
    load = np.zeros(len(r))
    for i in range(len(r) - 1):
        h = r[i + 1] - r[i]
        inside = i < 20
        bulk = bulk_ox if inside else bulk_matrix
        shear = shear_ox if inside else shear_si
        lame = bulk - 2 * shear / 3
        for point in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            x = r[i] + h * (1 + point) / 2
            radial = np.array([-1, 1]) / h
            hoop = np.array([r[i + 1] - x, x - r[i]]) / (h * x)
            trace = radial + 2 * hoop
            weight = 4 * np.pi * x**2 * h / 2
            local = lame * np.outer(trace, trace)
            local += 2 * shear * (np.outer(radial, radial)
                                  + 2 * np.outer(hoop, hoop))
            matrix[i:i + 2, i:i + 2] += weight * local
            if inside:
                load[i:i + 2] += weight * bulk * dilation * trace
    u = np.zeros(len(r))
    u[1:] = np.linalg.solve(matrix[1:, 1:], load[1:])
    volume = 4 * np.pi / 3
    energy = bulk_ox * dilation**2 / 2 - load @ u / (2 * volume)
    return bulk_ox * (dilation - 3 * u[20]), energy


# Test: sphere pressure and energy, independent of matrix bulk modulus
trial = 0.01
for bulk_matrix in (bulk_si, 2 * bulk_si):
    p_num, w_num = sphere_elements(trial, bulk_matrix)
    assert abs(p_num / (stiffness(shear_si) * trial) - 1) < 1e-3
    assert abs(w_num / (stiffness(shear_si) * trial**2 / 2) - 1) < 1e-3
p_trial, w_trial = sphere_elements(trial, bulk_si)

# Test: minimize elastic energy plus chemical cost of emission.
# The numerical side refers strain to the cavity, so the first-order
# formula may differ from it by a relative amount of the order of strain.
for supersaturation in (1.1, 2.0):
    cost = k_ev * t_anneal * np.log(supersaturation)

    def free_energy(beta):
        cavity = (0.5 + beta) * v_si
        misfit = (v_ox / 2 - cavity) / cavity
        elastic = w_trial / trial**2 * misfit**2 * cavity / gpa
        return elastic + beta * cost

    best = minimize_scalar(free_energy, bounds=(0.3, 0.8),
                           method="bounded", options={"xatol": 1e-10}).x
    pressure = cost / v_si * gpa
    loss = emission_loss(pressure)
    strain = pressure / stiffness(shear_si)
    assert abs(beta0 - best - loss) < 2 * strain * loss

# Test: unit flux enters at x=0, perfect sink at x=1, unit diffusivity
n = 100
h = 1 / n
operator = (np.diag(-2 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
            + np.diag(np.ones(n - 1), -1)) / h**2
operator[0, 1] = 2 / h**2
source = np.zeros(n)
source[0] = 2 / h
profile = np.linalg.solve(operator, (expm(3 * operator) - np.eye(n)) @ source)
assert abs(profile[0] - 1) < 1e-3              # remaining transient at t=3

# Test: continuous Maxwell layer, clamped in plane, free to thicken
relax_time = 6 * viscosity * (1 - poisson_ox) / (young_ox * 1e9)
lame_ox = bulk_ox - 2 * shear_ox / 3
viscous, first_stress, steps = 0.0, None, 2000
for step in range(12 * steps + 1):
    elastic_x = -viscous - trial / 3
    elastic_z = -2 * lame_ox * elastic_x / (lame_ox + 2 * shear_ox)
    stress = (lame_ox * (2 * elastic_x + elastic_z)
              + 2 * shear_ox * elastic_x)
    thickening = elastic_z - 2 * viscous + trial / 3
    if step == 0:
        first_stress = stress
    if step == steps:
        stress_ratio = stress / first_stress
    viscous += relax_time / steps * stress * 1e9 / (6 * viscosity)
assert abs(stress_ratio - np.exp(-1)) < 1e-3
assert abs(thickening / trial - 1) < 1e-3

# Worked example
oxide_nm = dose * 1e-14 / 2 * v_ox
consumed_nm = dose * 1e-14 / 2 * v_si
emitted = beta0 * dose
emitted_nm = emitted * 1e-14 * v_si
flux = emitted / emission_time
site_density = 1e21 / v_si


def excess(temperature):
    """S - 1 for the example's flux at a given temperature."""
    self_diff = self_prefactor * np.exp(-self_energy / (k_ev * temperature))
    return flux * depth * 1e-7 / (self_diff * site_density)


def stop_pressure(temperature):
    return k_ev * temperature * np.log1p(excess(temperature)) / v_si * gpa


p_anneal = stop_pressure(t_anneal)
loss_anneal = emission_loss(p_anneal)
t_double = self_energy / k_ev / np.log(
    self_prefactor * site_density / (flux * depth * 1e-7))
assert abs(excess(t_double) - 1) < 1e-8
heating = t_anneal - 300
hot_ratio = (v_ox / v_si * (1 + alpha_ox * heating)**3
             / (1 + alpha_si * heating)**3)
hot_change = (hot_ratio - 1) / 2 - beta0
dense_change = (v_ox / (1.02 * v_si) - 1) / 2 - beta0
capillary_p = 2 * interface_energy / radius    # J/m^2 per nm equals GPa
capillary_change = -v_ox / (2 * v_si) * capillary_p / bulk_ox


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Si lattice parameter", f"{a_si:.5f}", "nm")
show("SiO2 molar mass", f"{molar_mass:.3f}", "g/mol")
show("Silica density, rough", f"{density:.2f}", "g/cm^3")
show("Volume per Si site", f"{v_si:.5f}", "nm^3")
show("Volume per SiO2 unit", f"{v_ox:.5f}", "nm^3")
show("Volume ratio SiO2/Si", f"{v_ox / v_si:.4f}")
show("Emitted Si per O, formula", f"{beta0:.4f}")
show("Emitted Si per O, site count", f"{beta_count:.4f}")
show("Counting sphere radius", f"{sphere_radius:.1f}", "nm")
show("Mean Si sites in sphere", f"{mean_sites:.1f}")
show("SiO2 units filling sphere", f"{oxide_units:.1f}")
show("Silica Young modulus, rough", young_ox, "GPa")
show("Silica Poisson ratio, rough", poisson_ox)
show("Silica bulk modulus", f"{bulk_ox:.1f}", "GPa")
show("Si shear modulus, rough", shear_si, "GPa")
show("Misfit stiffness M", f"{stiffness(shear_si):.2f}", "GPa")
show("Test misfit volume", f"{100 * trial:.1f}", "%")
show("Test pressure, finite elements", f"{p_trial:.4f}", "GPa")
show("Test pressure, formula", f"{stiffness(shear_si) * trial:.4f}", "GPa")
show("Oxygen dose", f"{dose:.1e}", "cm^-2")
show("Oxide thickness", f"{oxide_nm:.1f}", "nm")
show("Si consumed by oxidation", f"{consumed_nm:.1f}", "nm")
show("Si emitted", f"{emitted:.2e}", "cm^-2")
show("Emitted Si as crystal layer", f"{emitted_nm:.1f}", "nm")
show("Distance to surface sink", depth, "nm")
show("Emission time, assumed", emission_time, "s")
show("Emission flux", f"{flux:.2e}", "cm^-2 s^-1")
show("Self-diffusion prefactor, rough", self_prefactor, "cm^2/s")
show("Self-diffusion energy, rough", self_energy, "eV")
show("Anneal temperature", t_anneal, "K")
show("kT at anneal", f"{k_ev * t_anneal:.4f}", "eV")
show("S at anneal", f"{1 + excess(t_anneal):.3f}")
show("Residual pressure at anneal", f"{p_anneal:.3f}", "GPa")
show("Corrected emitted Si per O", f"{beta0 - loss_anneal:.4f}")
show("Temperature where S = 2", f"{t_double:.0f}", "K")
show("Implantation temperature", t_implant, "K")
show("Formal S at implantation", f"{1 + excess(t_implant):.1e}")
show("Formal pressure there", f"{stop_pressure(t_implant):.1f}", "GPa")
show("Interstitial diffusivity, rough", diff_interstitial, "cm^2/s")
settling = (depth * 1e-7)**2 / diff_interstitial
show("Diffusion time d^2/D", f"{settling:.1e}", "s")
show("Silica viscosity, rough", f"{viscosity:.0e}", "Pa s")
show("Layer stress relaxation time", f"{relax_time:.1f}", "s")
show("Layer thickening / free expansion", f"{thickening / trial:.4f}")
show("Mean expansion Si, rough", alpha_si, "1/K")
show("Mean expansion silica, rough", alpha_ox, "1/K")
show("Beta change, thermal expansion", f"{hot_change:+.4f}")
show("Beta change, 2% denser oxide", f"{dense_change:+.4f}")
show("Beta change, residual pressure", f"{-loss_anneal:+.4f}")
show("Interface energy, rough", interface_energy, "J/m^2")
show("Precipitate radius", radius, "nm")
show("Beta change, interface tension", f"{capillary_change:+.4f}")
show("Si shear range, rough", f"{shear_low} to {shear_high}", "GPa")
show("Pressure change of beta, soft shear",
     f"{-emission_loss(p_anneal, shear_low):+.4f}")
show("Pressure change of beta, stiff shear",
     f"{-emission_loss(p_anneal, shear_high):+.4f}")
print("every check passed")
```

It prints:

```
Si lattice parameter: 0.54310 nm
SiO2 molar mass: 60.083 g/mol
Silica density, rough: 2.20 g/cm^3
Volume per Si site: 0.02002 nm^3
Volume per SiO2 unit: 0.04535 nm^3
Volume ratio SiO2/Si: 2.2648
Emitted Si per O, formula: 0.6324
Emitted Si per O, site count: 0.6321
Counting sphere radius: 6.0 nm
Mean Si sites in sphere: 45172.4
SiO2 units filling sphere: 19951.0
Silica Young modulus, rough: 72.0 GPa
Silica Poisson ratio, rough: 0.17
Silica bulk modulus: 36.4 GPa
Si shear modulus, rough: 66.0 GPa
Misfit stiffness M: 25.73 GPa
Test misfit volume: 1.0 %
Test pressure, finite elements: 0.2573 GPa
Test pressure, formula: 0.2573 GPa
Oxygen dose: 4.0e+17 cm^-2
Oxide thickness: 90.7 nm
Si consumed by oxidation: 40.0 nm
Si emitted: 2.53e+17 cm^-2
Emitted Si as crystal layer: 50.7 nm
Distance to surface sink: 400.0 nm
Emission time, assumed: 3600.0 s
Emission flux: 7.03e+13 cm^-2 s^-1
Self-diffusion prefactor, rough: 500.0 cm^2/s
Self-diffusion energy, rough: 4.75 eV
Anneal temperature: 1593.0 K
kT at anneal: 0.1373 eV
S at anneal: 1.120
Residual pressure at anneal: 0.124 GPa
Corrected emitted Si per O: 0.6269
Temperature where S = 2: 1501 K
Implantation temperature: 873.0 K
Formal S at implantation: 3.0e+11
Formal pressure there: 15.9 GPa
Interstitial diffusivity, rough: 1e-06 cm^2/s
Diffusion time d^2/D: 1.6e-03 s
Silica viscosity, rough: 1e+11 Pa s
Layer stress relaxation time: 6.9 s
Layer thickening / free expansion: 1.0000
Mean expansion Si, rough: 4e-06 1/K
Mean expansion silica, rough: 5e-07 1/K
Beta change, thermal expansion: -0.0152
Beta change, 2% denser oxide: -0.0222
Beta change, residual pressure: -0.0055
Interface energy, rough: 0.3 J/m^2
Precipitate radius: 10.0 nm
Beta change, interface tension: -0.0019
Si shear range, rough: 51.0 to 80.0 GPa
Pressure change of beta, soft shear: -0.0059
Pressure change of beta, stiff shear: -0.0052
every check passed
```
